\section*{Hartree-Fock semiconductor Bloch equations and their coherent invariant}

\section{One wave vector, no interaction}

Take one electron that can occupy a valence state $v$ or a conduction state $c$, in the pure state $\alpha|v\rangle+\beta|c\rangle$ with $|\alpha|^2+|\beta|^2=1$. The conduction occupation is $f=|\beta|^2$ and the polarization is $p=\langle a_v^\dagger a_c\rangle=\alpha^*\beta$. Hence
\begin{equation}
|p|^2=|\alpha|^2|\beta|^2=f(1-f).
\end{equation}
Nothing about the motion was used, only that the state is pure.

Let resonant light couple the two states with a real energy $R(t)$. In the frame rotating with the light,
\begin{equation}
i\hbar\dot\beta=-R\alpha,\qquad i\hbar\dot\alpha=-R\beta .
\end{equation}
From $\alpha=1$, $\beta=0$ the solution is $\alpha=\cos(\theta/2)$, $\beta=i\sin(\theta/2)$ with $\hbar\dot\theta=2R$, as substitution shows. So $f=\sin^2(\theta/2)$ and $|p|^2=\tfrac14\sin^2\theta$, which is again $f(1-f)$.

In a semiconductor the Coulomb interaction couples every wave vector to all others. The energies and the coupling $R$ at one $k$ then depend on the whole distribution. In the Hartree-Fock approximation the relation nevertheless survives at each $k$ separately, under conditions stated below.

\section{Model and assumptions}

Let $a_{\lambda k}$ annihilate an electron in band $\lambda=c,v$ at wave vector $k$, in one spin branch. The Hamiltonian is
\begin{align}
H={}&\sum_{\lambda k}\varepsilon_{\lambda k}a^\dagger_{\lambda k}a_{\lambda k}
-\sum_k\left(D_k a^\dagger_{ck}a_{vk}+D_k^*a^\dagger_{vk}a_{ck}\right)\nonumber\\
&+\frac12\sum_{q\ne0}V_q\sum_{kk'\lambda\nu}
a^\dagger_{\lambda,k+q}a^\dagger_{\nu,k'-q}a_{\nu k'}a_{\lambda k}.
\label{H}
\end{align}
The assumptions are:
\begin{enumerate}
\item $V_q=V_{-q}$ is real and instantaneous. The $q=0$ term is cancelled by the neutralizing background. Each electron keeps its band in a Coulomb collision.
\item The light is a classical field $E(t)$ with vertical transitions, $D_k=d_kE(t)$.
\item The state is translation invariant, so $\langle a^\dagger_{\lambda k}a_{\nu k'}\rangle=0$ for $k\neq k'$. Since $H$ conserves crystal momentum, this persists. There is no pairing of equal charges, $\langle aa\rangle=0$.
\end{enumerate}
Collect the averages in a Hermitian $2\times2$ matrix for each $k$,
\begin{equation}
\rho_{\lambda\nu}(k)=\langle a^\dagger_{\nu k}a_{\lambda k}\rangle,\qquad
\rho(k)=\begin{pmatrix} f_{e,k}&p_k\\ p_k^*&1-f_{h,k}\end{pmatrix}.
\end{equation}
Here $f_e$ is the electron occupation, $f_h=1-\langle a_v^\dagger a_v\rangle$ the hole occupation, and $p=\langle a^\dagger_va_c\rangle$.

\section{The equations of motion}

\paragraph{Lemma 1 (commutator).} The interaction $H_{\rm C}$, the last term of (\ref{H}), satisfies
\begin{equation}
[a_{\lambda k},H_{\rm C}]=\sum_{q\ne0}V_q\sum_{\nu k'}
a^\dagger_{\nu,k'-q}a_{\nu k'}a_{\lambda,k-q}.
\label{comm}
\end{equation}

\emph{Proof.} Moving $a_1$ through two creation operators gives $[a_1,a_2^\dagger a_3^\dagger]=\delta_{12}a_3^\dagger-\delta_{13}a_2^\dagger$. Moving it on through two annihilators gives two sign changes and no further term. The first delta produces
\[
\tfrac12\sum_q V_q\sum_{\nu k'}a^\dagger_{\nu,k'-q}a_{\nu k'}a_{\lambda,k-q}.
\]
The second fixes the other pair of labels and produces
\[
-\tfrac12\sum_qV_q\sum_{\nu k'}a^\dagger_{\nu,k'+q}a_{\lambda,k+q}a_{\nu k'}
=\tfrac12\sum_qV_q\sum_{\nu k'}a^\dagger_{\nu,k'+q}a_{\nu k'}a_{\lambda,k+q}.
\]
With $q\to-q$ and $V_{-q}=V_q$ this equals the first contribution. Their sum is (\ref{comm}). $\square$

\paragraph{Lemma 2 (mean-field closure).} If four-operator averages factorize by Wick's theorem, then
\begin{equation}
i\hbar\dot\rho(k)=[h(k),\rho(k)],\qquad
h(k)=h^0(k)-\sum_{k'\ne k}V_{k-k'}\rho(k'),
\label{vN}
\end{equation}
where $h^0_{\lambda\lambda}=\varepsilon_\lambda$ and $h^0_{cv}=(h^0_{vc})^*=-D$.

\emph{Proof.} Put $X_{\lambda\lambda'}=\langle a^\dagger_{\lambda'k}[a_{\lambda k},H]\rangle$. The Heisenberg equation and $[a^\dagger,H]=-([a,H])^\dagger$ give
\begin{equation}
i\hbar\dot\rho_{\lambda\lambda'}=X_{\lambda\lambda'}-X^*_{\lambda'\lambda},
\quad\text{that is}\quad i\hbar\dot\rho=X-X^\dagger .
\end{equation}
The one-particle part of $H$ has $[a_{\lambda k},H_1]=\sum_\nu h^0_{\lambda\nu}a_{\nu k}$ and contributes $h^0\rho$ to $X$. By Lemma 1 the interaction contributes
\begin{equation}
\sum_{q\ne0}V_q\sum_{\nu k'}\langle a^\dagger_{\lambda'k}a^\dagger_{\nu,k'-q}
a_{\nu k'}a_{\lambda,k-q}\rangle .
\end{equation}
Wick's theorem reads
\[
\langle a_1^\dagger a_2^\dagger a_3a_4\rangle=
\langle a_1^\dagger a_4\rangle\langle a_2^\dagger a_3\rangle
-\langle a_1^\dagger a_3\rangle\langle a_2^\dagger a_4\rangle .
\]
The first product needs $k=k-q$, so $q=0$, which is absent. The second needs $k'=k$ and gives
\begin{equation}
-\sum_{q\ne0}V_q\sum_\nu\rho_{\lambda\nu}(k-q)\,\rho_{\nu\lambda'}(k).
\end{equation}
Altogether $X=h\rho$. Both $h$ and $\rho$ are Hermitian, so $X^\dagger=\rho h$, and (\ref{vN}) follows. $\square$

The factorization is exact at any instant when the many-body state is Gaussian, such as a Slater determinant. The interaction then builds up correlations, so using it at all times is the Hartree-Fock approximation.

\paragraph{Theorem 1 (semiconductor Bloch equations).} Let $E_{c,k}=\varepsilon_{c,k}$ and $E_{v,k}=\varepsilon_{v,k}-\sum_{k'\ne k}V_{k-k'}$, the valence energy including exchange with the full valence band. With
\begin{align}
e_{e,k}&=E_{c,k}-\sum_{k'\ne k}V_{k-k'}f_{e,k'},\label{ee}\\
e_{h,k}&=-E_{v,k}-\sum_{k'\ne k}V_{k-k'}f_{h,k'},\label{eh}\\
R_k&\equiv\hbar\Omega_k=D_k+\sum_{k'\ne k}V_{k-k'}p_{k'},\label{rabi}
\end{align}
equation (\ref{vN}) is equivalent to
\begin{align}
i\hbar\dot p_k&=(e_{e,k}+e_{h,k})p_k-(1-f_{e,k}-f_{h,k})R_k,\label{sbep}\\
\hbar\dot f_{e,k}&=\hbar\dot f_{h,k}=2\,{\rm Im}(R_k^*p_k).\label{sbef}
\end{align}

\emph{Proof.} The elements of $h$ are $h_{cc}=e_e$, $h_{cv}=-R$, and
\[
h_{vv}=\varepsilon_v-\sum V(1-f_h)=E_v+\sum Vf_h=-e_h .
\]
The $cv$ element of the commutator is
\begin{align}
i\hbar\dot p&=h_{cc}p+h_{cv}(1-f_h)-f_eh_{cv}-p\,h_{vv}\nonumber\\
&=(e_e+e_h)p-(1-f_e-f_h)R .
\end{align}
The $cc$ element is $i\hbar\dot f_e=h_{cv}p^*-p\,h_{vc}=-Rp^*+R^*p=2i\,{\rm Im}(R^*p)$. The $vv$ element is $-i\hbar\dot f_h=h_{vc}p-p^*h_{cv}=-R^*p+Rp^*=-2i\,{\rm Im}(R^*p)$. Dividing by $i$ and $-i$ gives (\ref{sbef}). $\square$

For repulsive $V>0$, (\ref{ee}) and (\ref{eh}) lower the energy of a pair as carriers are added: this is exchange. In (\ref{rabi}) the polarization at other wave vectors acts as an internal field: this is the electron-hole attraction. The factor $1-f_e-f_h$ is Pauli blocking.

The rates were tested on a ring of four $k$ points, small enough for its full Fock space. In a random Gaussian state with $f_e\ne f_h$, the exact commutator averages and the right-hand sides of (\ref{sbep}) and (\ref{sbef}) differ by at most $2\times10^{-16}$ in model units.

\section{The invariant}

\paragraph{Theorem 2.} Let (\ref{sbep}) and (\ref{sbef}) hold with no further terms.
(a) For any initial values, at each $k$ the quantities
\begin{equation}
f_e-f_h\quad\text{and}\quad C=|p|^2+\tfrac14(f_e+f_h-1)^2
\label{C}
\end{equation}
are constant.
(b) If the crystal starts unexcited, $p=f_e=f_h=0$, then $f_e=f_h=f$ and
\begin{equation}
|p_k|^2=f_k(1-f_k)\quad\text{at every $k$ and every time.}
\label{inv}
\end{equation}

\emph{Proof.} The two rates in (\ref{sbef}) are equal, so $f_e-f_h$ is constant. Write $w=f_e+f_h-1$. Multiply (\ref{sbep}) by $-ip^*$:
\begin{equation}
\hbar p^*\dot p=-i(e_e+e_h)|p|^2-iw\,Rp^* .
\end{equation}
The energies are real, so their term is imaginary and drops out of the real part. Since ${\rm Re}(-iz)={\rm Im}\,z$ and ${\rm Im}(Rp^*)=-{\rm Im}(R^*p)$,
\begin{equation}
\hbar\frac{d|p|^2}{dt}=2\hbar\,{\rm Re}(p^*\dot p)=-2w\,{\rm Im}(R^*p).
\end{equation}
From (\ref{sbef}), $\hbar\dot w=4\,{\rm Im}(R^*p)$, so
\begin{equation}
\hbar\frac{d}{dt}\frac{w^2}{4}=\frac w2\,\hbar\dot w=2w\,{\rm Im}(R^*p).
\end{equation}
The sum vanishes, which proves (a). For the unexcited start $f_e=f_h=f$ persists and $C=\frac14$. Since $\frac14(2f-1)^2=\frac14-f(1-f)$, this is (\ref{inv}). $\square$

The cancellation needs the same $R_k$ in both equations. How $R_k$ and the energies depend on the other wave vectors is irrelevant, which is why a nonlinear coupled system has a separate constant at each $k$.

\paragraph{Second proof.} Put $K=\rho^2-\rho$. From (\ref{vN}),
\begin{equation}
i\hbar\frac{d\rho^2}{dt}=[h,\rho]\rho+\rho[h,\rho]=[h,\rho^2],
\quad\text{so}\quad i\hbar\dot K=[h,K].
\end{equation}
Along a given solution $h(t)$ is a known function, and this equation is linear in $K$. The filled valence band has $K=0$, so $K$ stays zero. Its $cc$ element is $f^2+|p|^2-f=0$. In this reading $\rho(k)$ remains the projector of one pure state, as in the opening example, and the mean field merely turns that state.

\paragraph{Remark (geometry).} The vector $({\rm Re}\,p,{\rm Im}\,p,f-\tfrac12)$ has length $\tfrac12$, so $|p|\le\tfrac12$, with equality at $f=\tfrac12$. Solving for $f$ gives
\begin{equation}
f=\tfrac12\left(1\mp\sqrt{1-4|p|^2}\right).
\end{equation}
The upper sign holds below half filling, the lower above. At low density $f\approx|p|^2$. The relation concerns each $k$, not the macroscopic polarization $\sum_kd_k^*p_k$. That sum can shrink because the $p_k$ acquire different phases, while every $|p_k|^2$ still obeys (\ref{inv}).

\section{Two limits: exciton and condensate}

\paragraph{Low density.} By (\ref{inv}), $f$ is of second order in $p$. To first order, without light, (\ref{sbep}) becomes
\begin{equation}
i\hbar\dot p_k=(E_{c,k}-E_{v,k})p_k-\sum_{k'\ne k}V_{k-k'}p_{k'} .
\end{equation}
Inserting $p_k=\phi_ke^{-i\mathcal Et/\hbar}$ gives the Wannier equation for an electron-hole pair,
\begin{equation}
(E_{c,k}-E_{v,k})\phi_k-\sum_{k'\ne k}V_{k-k'}\phi_{k'}=\mathcal E\phi_k .
\label{wannier}
\end{equation}
The internal field in $R_k$ therefore produces the exciton.

\paragraph{Coherent condensate.} Seek a state without light that satisfies (\ref{inv}), has constant $f_k$, and has $p_k(t)=P_ke^{-i\mu t/\hbar}$ with real $P_k$. Define $\Delta_k=\sum_{k'\ne k}V_{k-k'}P_{k'}$ and $\xi_k=\tfrac12(e_{e,k}+e_{h,k}-\mu)$. Then (\ref{sbef}) is satisfied, because $R^*p=\Delta P$ is real, and (\ref{sbep}) requires
\begin{equation}
2\xi_kP_k=(1-2f_k)\Delta_k .
\end{equation}
The invariant allows the parametrization $P=\tfrac12\sin\chi$, $f=\tfrac12(1-\cos\chi)$, so $\xi\sin\chi=\Delta\cos\chi$. Choosing the branch that is empty at large positive $\xi$,
\begin{equation}
f_k=\frac12\left(1-\frac{\xi_k}{\epsilon_k}\right),\quad
P_k=\frac{\Delta_k}{2\epsilon_k},\quad
\epsilon_k=\sqrt{\xi_k^2+\Delta_k^2}.
\end{equation}
Inserting $P$ into the definition of $\Delta$ gives the gap equation
\begin{equation}
\Delta_k=\sum_{k'\ne k}V_{k-k'}\frac{\Delta_{k'}}{2\epsilon_{k'}} .
\end{equation}
When $|\Delta_k|\ll\xi_k$ for all $k$, $2\xi_kP_k\approx\Delta_k$ and $f\approx P^2$ is negligible. This is (\ref{wannier}) with $\mu=\mathcal E$. The dilute exciton condensate and the dense pair condensate are thus limits of one mean-field form.

\section{Where the relation fails}

\paragraph{Dephasing.} Add $-p/T_2$ to $\dot p$ and leave $\dot f$ unchanged. For $f_e=f_h=f$ the terms of Theorem 2 still cancel, and the deficit $\mathcal D=f(1-f)-|p|^2$ obeys
\begin{equation}
\dot{\mathcal D}=\frac{2|p|^2}{T_2},\qquad
\mathcal D(t)=\frac2{T_2}\int^t|p(t')|^2dt' .
\label{def}
\end{equation}
It grows while polarization is present.

\paragraph{Correlations.} Exact evolution leaves the set of Slater determinants. Relative to the mean-field state, a weak residual interaction first admixes two-pair excitations with amplitude proportional to $V$. These alter $\rho$ in second order, and admixed single excitations merely rotate the determinant to first order. The measure $\tfrac12{\rm Tr}(\rho-\rho^2)$, which equals $f(1-f)-|p|^2$ when $f_e=f_h=f$, should therefore start as $V^2$.

On the four-point ring, driven from the filled valence band for a time 3 (model units, $\hbar=1$), doubling a weak interaction multiplied the measure by 3.96. At a stronger interaction, with $V_q=0.3$, $0.18$, $0.3$, its mean over $k$ was $1.7\times10^{-3}$, against $5\times10^{-16}$ without interaction. There the exact electron occupation at the first $k$ was 0.0244 and the Hartree-Fock value 0.0217, which is 11\% below the exact one. The invariant belongs to the mean-field theory, not to the full Hamiltonian.

\section{A pulse on a quantum well}

\paragraph{Setting.} The example has rough parameters of a GaAs well: width $L=10$ nm, masses $m_e=0.067$ and $m_h=0.15$ free masses, permittivity $\epsilon_r=13$, gap 1550 meV, dipole $d=0.5\,e\,$nm. For area $A$,
\begin{align}
V_q&=\frac{e^2}{2\epsilon_0\epsilon_rAq}\iint dz\,dz'\,g(z)g(z')e^{-q|z-z'|},\nonumber\\
g(z)&=\frac2L\sin^2\frac{\pi z}{L}.
\end{align}
The reduced mass is $0.067\times0.15/0.217=0.0463$. The effective Bohr radius $a=4\pi\epsilon_0\epsilon_r\hbar^2/(\mu_re^2)$, with $\mu_r$ the reduced mass, is 14.85 nm, and the effective Rydberg $\hbar^2/(2\mu_ra^2)$ is 3.73 meV. Equation (\ref{wannier}) puts the 1s exciton 8.97 meV below the gap. For zero width the same numerical method, on a grid reaching four times larger $k$, gives $-14.88$ meV, within 0.3\% of the ideal value of $-4$ Rydberg.

The field is $E(t)=E_0\,s(t)\cos\omega t$, with $E_0=0.02$ MV/cm inside the well and $s=\exp(-2\ln2\,t^2/\tau^2)$, where $\tau=200$ fs is the full width of the intensity. Set $p=Pe^{-i\omega t}$ and multiply (\ref{sbep}) by $e^{i\omega t}$. The pair energy is reduced by $\hbar\omega$, and the drive becomes $\tfrac12dE_0s(1+e^{2i\omega t})$. Dropping the fast term leaves $\tfrac12dE_0s$. The equations keep their form and $|P|=|p|$, so Theorem 2 is unaffected.

\paragraph{Free pairs.} With $dE_0=0.5\,e\,{\rm nm}\times2\times10^{-3}\,{\rm V/nm}=1.00$ meV, the pulse area is
\begin{equation}
\theta=\frac{dE_0}{\hbar}\,\tau\sqrt{\frac{\pi}{2\ln2}}=0.457 .
\end{equation}
For $V=0$ and light tuned to the band edge, the opening example gives $f=\sin^2(\theta/2)=0.0514$, and the numerical propagation agrees to the digits quoted.

\paragraph{Interacting pairs.} Now let the same pulse be tuned to the 1s exciton, at 1541.0 meV. The values 500 fs after the pulse centre are:
\begin{center}
\begin{tabular}{cccc}
$k$ (nm$^{-1}$)&$f$&$|p|^2$&$f(1-f)$\\
0.0015&0.2497&0.1873&0.1873\\
0.0680&0.1931&0.1558&0.1558\\
0.1325&0.0243&0.0237&0.0237
\end{tabular}
\end{center}
In the first row, $0.2497\times0.7503=0.1873$. The digits refer to a wave-vector cutoff of 1.0 nm$^{-1}$. Raising it to 1.9 nm$^{-1}$ increases $f$ in the first row to 0.259 and the density by about 3\%, so the occupations are converged only to a few percent. Occupation and polarization were propagated as separate unknowns. Over all $k$ and times the two sides of (\ref{inv}) differ by at most $1.6\times10^{-14}$.

At 500 fs the band-edge occupation is 4.9 times that of free pairs, each case being tuned to its own resonance. This is a snapshot. After the pulse the density stays constant, but the internal field keeps moving pairs between wave vectors, and between 400 and 1500 fs the band-edge $f$ oscillates between about 0.20 and 0.57, that is 4 to 11 times the free value, with a period of roughly 0.5 ps. At the pulse centre the renormalized Rabi energy at the smallest $k$ is 3.03 meV, against 0.50 meV from the light alone, so most of it is the internal field of the polarization. Summed over $k$ this field creates no pairs, because $\sum_{kk'}V_{k-k'}{\rm Im}(p_{k'}^*p_k)=0$ by symmetry; only the light does. At 500 fs exchange has lowered the band-edge pair energy by 4.6 meV. The density is $n=1.9\times10^{10}$ cm$^{-2}$ in the one spin branch, or $na^2=0.041$.

\paragraph{Comparison with real wells.} A binding energy of 8 to 9 meV is typical of GaAs wells of this width. The computed 8.97 meV uses hard walls; envelopes for barriers of 230 meV (electrons) and 130 meV (holes) give 8.3 meV, and 7.7 to 9.0 meV for in-plane hole masses from 0.11 to 0.25. Real samples also dephase, which breaks the relation directly. Take $T_2=1$ ps as a rough low-temperature value and 100 fs as a rough room-temperature one, with the pulse held fixed. At the band edge at 500 fs,
\begin{align}
T_2=1000\ {\rm fs}:&\quad f=0.300,\quad |p|^2=0.067,\quad\mathcal D=0.143,\nonumber\\
T_2=100\ {\rm fs}:&\quad f=0.117,\quad |p|^2=0.0001,\quad\mathcal D=0.103 .
\end{align}
Already for 1 ps the deficit is 68\% of $f(1-f)$; for 100 fs it is nearly all of it. The value 0.300 for 1 ps exceeds the coherent 0.250, but this compares one instant of an oscillating occupation: at 600 fs the order is reversed, 0.27 against 0.43. At 300 K the thermal energy, 25.9 meV, also exceeds the binding energy; at 10 K it is 0.86 meV.

Screening is also neglected. For an isotropic distribution of free carriers of mass $m$, the static long-wave response is
\begin{equation}
\Pi=-\frac1{2\pi}\int_0^\infty k\,dk\,\frac{df/dk}{\hbar^2k/m}
=\frac{m f(0)}{2\pi\hbar^2}.
\end{equation}
For a well of zero width it changes $1/q$ into $1/(q+\kappa)$, with $\kappa=e^2(\Pi_e+\Pi_h)/(2\epsilon_0\epsilon_r)=0.079$ nm$^{-1}$ for $f(0)$ at 500 fs; as $f(0)$ oscillates, this estimate of $\kappa$ ranges from 0.065 to 0.18 nm$^{-1}$. At $q=1/a$ the interaction is multiplied by $1/(1+\kappa a)=0.46$. Applying this factor at all $q$ and retuning the light moves the exciton to 2.3 meV below the gap and lowers the density to $0.8\times10^{10}$ cm$^{-2}$. Keeping the $q$ dependence and the finite width, $F/q\to F/(q+\kappa F)$ with $F(q)$ the double integral in $V_q$, gives 2.1 meV and $1.4\times10^{10}$ cm$^{-2}$ instead. Coherent pairs are neutral and should screen less than free carriers, so this estimate is probably too strong, but the quoted density is not reliable beyond its order of magnitude.

Four further effects were estimated and appear smaller; correlations beyond Hartree-Fock were not estimated for the well. Hard walls and growth-axis masses of 0.35 and 0.09 separate heavy and light holes by 31 meV, against a pulse bandwidth of 9.1 meV; with finite barriers of 100 to 160 meV and the same masses the splitting is only 13 to 16 meV, so neglecting the light holes is a rough approximation in a real well. The mean electron kinetic energy of the in-plane motion is 0.3\% of the gap, which measures the nonparabolicity of the in-plane dispersion; the larger confinement energy is not included, and its effect on the mass is taken to be contained in the rough value of $m_e$. The largest Rabi energy at the pulse centre is $10^{-3}$ of twice the photon energy, which measures the dropped fast term. The overlap of different bands at a momentum transfer $1/a$ is about $d/(ea)$, so Coulomb terms in which both electrons change band are of relative order $(d/ea)^2=10^{-3}$. Terms in which only one electron changes band are of first order in $d/(ea)$, but they miss energy conservation by about the gap, which suppresses their effect. The full set of values is in the numerical output.

\section*{Computed values}
\begin{verbatim}
RING OF 4 k POINTS (hbar = 1, energies in model units)
largest error of derived rates vs Fock space: 2.0e-16
drift of general invariant, impure start: 1.9e-13
interaction scale 0.3, time 3.0
f_e at first k: exact 0.0244, Hartree-Fock 0.0217
largest |f(1-f)-|p|^2|, Hartree-Fock: 1.5e-14
mean Tr(rho-rho^2)/2, exact: 1.683e-03
same, exact, no interaction: 4.8e-16
exact deficit ratio on doubling a weak interaction: 3.957
QUANTUM WELL, INPUTS (rough typical values)
masses m_e 0.067, m_h 0.15 (free mass); permittivity 13.0
width 10.0 nm; gap 1550 meV; dipole 0.5 e nm
peak field 0.02 MV/cm; pulse intensity FWHM 200 fs
reduced mass 0.04631; d E0 1.000 meV
QUANTUM WELL, RESULTS
effective Bohr radius 14.85 nm; Rydberg 3.729 meV
ideal 2D exciton: grid -14.876, -4 Ryd -14.914 meV
1s exciton in the well -8.967 meV; photon 1541.03 meV
bare pulse area 0.4574 rad
free pairs, band edge: f 0.05140, law 0.05140
pulse centre, 0 fs: k(1/nm) f |p|^2 f(1-f) pair shift(meV)
  0.0015 0.090364 0.082199 0.082199 -1.362
  0.0680 0.045599 0.043520 0.043520 -0.971
  0.1325 0.007651 0.007593 0.007593 -0.504
  0.2668 0.000321 0.000321 0.000321 -0.187
after pulse, 500 fs: k(1/nm) f |p|^2 f(1-f) pair shift(meV)
  0.0015 0.249670 0.187335 0.187335 -4.582
  0.0680 0.193139 0.155836 0.155836 -3.597
  0.1325 0.024310 0.023719 0.023719 -1.777
  0.2668 0.000514 0.000513 0.000513 -0.640
bare Rabi energy d E0/2 at 0 fs: 0.500 meV
renormalized |Rabi| at 0 fs, same k: 3.031 2.722 2.056 1.227 meV
largest ||p|^2-f(1-f)|, all k and times: 1.6e-14
pair density 1.865e+10 cm^-2; coarse grid 1.865e+10 cm^-2
density times Bohr radius squared: 0.0412
NEGLECTED EFFECTS
T2 1000 fs, band edge at 500 fs: f 0.2996, |p|^2 0.0670, deficit 0.1428
T2 100 fs, band edge at 500 fs: f 0.1167, |p|^2 0.0001, deficit 0.1029
k_B T: 0.86 meV at 10 K, 25.85 meV at 300 K
free-carrier screening wave number 0.0788 1/nm
interaction factor at q = 1/Bohr radius: 0.461
with that factor: 1s -2.336 meV, density 8.066e+09 cm^-2
heavy-light hole splitting, hard walls: 31.0 meV
pulse bandwidth (FWHM): 9.12 meV
mean kinetic energy per pair 7.12 meV
electron part over gap: 0.0032
largest Rabi over twice photon energy: 9.8e-04
ponderomotive energy 6.9e-04 meV
interband Coulomb terms, (d/(e Bohr))^2: 1.1e-03
\end{verbatim}
